# Threshold Spread from Oxide Holes near Silicon: Leading Estimate and Depth Correction

## A thousand holes and a spread of 1.5 mV

A gate of $1\ \mu\text{m}\times1\ \mu\text{m}$ on 10 nm of SiO$_2$ covers, on average, 1000 trapped holes if their density is $10^{11}\ \text{cm}^{-2}$. Placed at the silicon interface, these holes shift the threshold by $-46.4$ mV on average, yet this shift varies between nominally identical devices with a standard deviation of only 1.47 mV. The ratio, 3.16 %, is $1/\sqrt{1000}$.

Two questions follow. Why does a count fluctuation translate so simply into a voltage, and how does the result change when the holes lie a small distance $d$ inside the oxide? The small parameter is $\delta=d/t$, with $t$ the oxide thickness. The leading order puts every hole at the interface, and the first correction is linear in $\delta$.

The device is an n-channel transistor. Its threshold $V_T$ is the gate voltage that gives a fixed small current in weak inversion at small drain bias. "Spread" means the standard deviation over single devices, counting only the part due to trapped holes.

## The voltage step of one hole

Let $x=t-d$ be the distance of a hole from the gate, $A$ the gate area and $C_{ox}=\epsilon_{ox}/t$ the oxide capacitance per area. Averaging Poisson's equation over the gate area, with flux through the side edges neglected, replaces the hole by a sheet of charge $Q=q/A$ per area.

Count fields as positive from gate to silicon. Call the field $E_g$ between gate and sheet, and $E_s$ between sheet and silicon. Gauss's law and the voltage drop across the oxide are

$$\epsilon_{ox}(E_s-E_g)=Q,\qquad V_{ox}=E_gx+E_s(t-x).$$

Inserting $E_g=E_s-Q/\epsilon_{ox}$ gives

$$V_{ox}=E_st-\frac{Qx}{\epsilon_{ox}}.$$

At a fixed silicon state, the surface potential and the silicon charge are fixed, and so is $E_s$. The gate voltage must therefore change by

$$\Delta V_T=-\frac{Qx}{\epsilon_{ox}}=-s\,u,\qquad s=\frac{q}{C_{ox}A},\qquad u=\frac{x}{t}=1-\delta.$$

The shift is negative because the positive hole does part of the gate's work. A hole at the gate has $u=0$ and no effect; a hole at the silicon has $u=1$.

The same weight appears as induced charge. With both plates held at zero potential, $V_{ox}=0$ gives $\epsilon_{ox}E_s=Qx/t$, so the silicon plane carries $-qx/t$. A test for a point charge, summing its image charges and integrating over the plane, gave a fraction 0.65000 at $x/t=0.65$.

For the example,

$$s=\frac{1.602\times10^{-19}\ \text{C}}{3.453\times10^{-15}\ \text{F}}=46.4\ \mu\text{V}.$$

## Why the count is Poisson

Suppose the number $M$ of trap sites under a gate is Poisson with mean $\Lambda$, and each site is filled independently with probability $f$. The probability of $N$ holes is

$$P(N)=\sum_{M\ge N}\frac{e^{-\Lambda}\Lambda^M}{M!}\,\frac{M!}{N!\,(M-N)!}\,f^N(1-f)^{M-N}.$$

Cancel $M!$ and set $j=M-N$:

$$P(N)=\frac{e^{-\Lambda}(f\Lambda)^N}{N!}\sum_{j\ge0}\frac{[(1-f)\Lambda]^j}{j!}=\frac{e^{-f\Lambda}(f\Lambda)^N}{N!}.$$

The count is again Poisson, with mean $\mu=f\Lambda=nA$, whatever the filling. Its variance follows from

$$\langle N(N-1)\rangle=\sum_{N\ge2}\frac{e^{-\mu}\mu^N}{(N-2)!}=\mu^2,$$

so that $\operatorname{Var}N=\mu^2+\mu-\mu^2=\mu$.

If every device had the same number of sites, the binomial variance $\mu(1-f)$ would apply instead. At $f=0.1$ this lowers the spread from 1.467 to 1.392 mV. Independence also requires that one trapped hole does not hinder the trapping of the next.

## Leading order and first correction

The shift of one device is $\Delta V_T=-s\sum_{i=1}^N u_i$, with independent depths. At fixed $N$ the sum has mean $N\langle u\rangle$ and variance $N\operatorname{Var}u$. Adding the variance of the conditional mean,

$$\frac{\sigma^2}{s^2}=\mu\operatorname{Var}u+\langle u\rangle^2\operatorname{Var}N=\mu\left(\operatorname{Var}u+\langle u\rangle^2\right)=\mu\langle u^2\rangle.$$

At leading order $u=1$, and

$$\boxed{\sigma_0=s\sqrt{\mu}=\frac{q\,t}{\epsilon_{ox}}\sqrt{\frac nA}}$$

The numbers are $46.40\ \mu\text{V}\times31.62=1.467$ mV, or $1.467\times10^{-3}$ V. The difference between two independent devices has twice the variance, hence a spread of $\sqrt2\,\sigma_0=2.07$ mV.

For the correction, insert $u=1-\delta$:

$$\frac{\sigma}{\sigma_0}=\sqrt{1-2\langle\delta\rangle+\langle\delta^2\rangle}=\sqrt{(1-\langle\delta\rangle)^2+\operatorname{Var}\delta}.$$

With $\sqrt{1+y}=1+y/2-y^2/8+\dots$ and $y=-2\langle\delta\rangle+\langle\delta^2\rangle$,

$$\frac{\sigma}{\sigma_0}=1-\langle\delta\rangle+\tfrac12\operatorname{Var}\delta+O(\delta^3).$$

The first correction is the mean depth divided by the oxide thickness. For a sheet at a single depth, $\operatorname{Var}\delta=0$ and the square root shows that $1-\delta$ is the complete answer.

Holes spread uniformly through the whole oxide show how the first terms lose accuracy when $\delta$ is not small. Here $\langle\delta\rangle=1/2$ and $\operatorname{Var}\delta=1/12$. The first correction gives $0.500\,\sigma_0=0.73$ mV, and the next term raises this to $0.542\,\sigma_0=0.79$ mV. The full result is $\sigma_0/\sqrt3=0.847$ mV. The first correction is then 13 % below the full value.

**Fixed hole number or fixed mean shift.** The calculation above holds the number of holes fixed. If the density is instead inferred from the measured mean shift as though all holes lay at the interface, the inferred count is $\mu_e=\mu\langle u\rangle$. Then

$$\sigma=s\sqrt{\mu_e\frac{\langle u^2\rangle}{\langle u\rangle}}.$$

Since $\langle u^2\rangle/\langle u\rangle=(1-2\langle\delta\rangle)(1+\langle\delta\rangle)+O(\delta^2)=1-\langle\delta\rangle+O(\delta^2)$,

$$\sigma=s\sqrt{\mu_e}\left[1-\tfrac12\langle\delta\rangle+O(\delta^2)\right].$$

The linear correction is halved, because deeper holes must be more numerous to produce the same mean shift.

## How large is the depth?

Electrons tunnelling from silicon neutralise the nearest holes first. Take a rate $\tau_0^{-1}e^{-2\kappa d}$ with $\kappa=\sqrt{2m^*\Phi}/\hbar$. The probability that a hole survives for a time $\tau$ is

$$\exp\!\left[-\frac{\tau}{\tau_0}e^{-2\kappa d}\right].$$

The exponent has magnitude one at the front

$$d_f=\frac{1}{2\kappa}\ln\frac{\tau}{\tau_0}.$$

Rough inputs are $\Phi=3.1$ eV, $m^*=0.42\,m_e$ and $\tau_0=10^{-13}$ s, so $\kappa=5.85\ \text{nm}^{-1}$. After one day, $d_f=41.3/(11.7\ \text{nm}^{-1})=3.5$ nm. In this model most holes closer than that have gone.

A sheet at the front has $\delta=0.353$. With 1000 holes still present, the spread is $0.647\times1.467=0.95$ mV. With the mean shift held at $-46.4$ mV instead, it is $\sqrt{0.647}\times1.467=1.18$ mV; the linear formula gives 1.21 mV. The value 1.5 mV therefore belongs to holes present at the interface when the threshold is measured.

## Does the current see the area average?

The holes make the surface potential uneven. Write its change as $\psi=v_T\varphi$, with $v_T=k_BT/q$. In weak inversion the local sheet conductance is proportional to $e^{\varphi}$. Split $\varphi=\bar\varphi+\tilde\varphi$ into area mean and remainder; the mean multiplies the whole conductance $G$ by $e^{\bar\varphi}$.

For the remainder, take a unit mean potential gradient along $x$ (now the channel direction), ignore the contacts, and let $w$ be the first-order change of the driving potential. Current continuity, $\nabla\cdot[e^{\tilde\varphi}\nabla(x+w)]=0$, gives to first order

$$\nabla^2w=-\partial_x\tilde\varphi,\qquad (\partial_xw)_{\mathbf k}=-\frac{k_x^2}{k^2}\tilde\varphi_{\mathbf k}.$$

The mean current to second order is $1+\tfrac12\langle\tilde\varphi^2\rangle+\langle\tilde\varphi\,\partial_xw\rangle$, so

$$\ln\frac{G}{G_0}=\bar\varphi+\sum_{\mathbf k\ne0}\left(\frac12-\frac{k_x^2}{k^2}\right)|\tilde\varphi_{\mathbf k}|^2+\dots$$

For a statistically isotropic pattern $k_x^2/k^2$ averages to $1/2$, and the second-order term vanishes on average. In a single device it does not vanish, which makes the threshold depend on hole positions as well as on their number.

The first-order term returns the count formula. At fixed gate voltage, interface holes charge the oxide and depletion capacitances together, so $v_T\bar\varphi=qN/[A(C_{ox}+C_d)]$. A gate change $\Delta V$ moves the surface potential by $\Delta V\,C_{ox}/(C_{ox}+C_d)$. Restoring the current requires

$$\Delta V_T=-\frac{C_{ox}+C_d}{C_{ox}}\,\frac{qN}{A(C_{ox}+C_d)}=-sN.$$

The depletion capacitance cancels.

The expansion parameter is not small here: on the 10 nm grid used below, the rms surface potential is about 22 mV, against $v_T=25.9$ mV. A finer grid resolves more of the peak at each point charge and gives a larger value. A test was therefore made on 100 simulated devices with individually placed interface holes, a 10 nm grid and a resistor network for the channel. The mean shift was $-46.5$ mV, against $-46.4$ mV from the counts of the same devices, and the spread was 1.515 mV against 1.518 mV. The part not explained by the count had a standard deviation of 0.24 mV. Taken alone and uncorrelated with the count, it would raise 1.467 mV to 1.49 mV. The network joins neighbouring cells by the geometric mean of their conductances. A harmonic mean makes the mean shift about 5 % smaller in magnitude. The close agreement above belongs to the 10 nm grid: with the geometric mean, the ratio of simulated to counted shift falls to about 0.98 at 5 nm and 0.96 at 2.5 nm, with the harmonic mean it stays near 0.94 to 0.95, and the continuum problem for one isolated point hole gives 0.95. This deficit is a nonlinear effect of the sharp peak at each hole and disappears for a much weaker charge. In this model the converged step per hole is thus about 5 % below $s$, about 2 mV in the mean shift. The test supports the count formula to about 5 %, not to the last digit quoted.

## Other contributions for these numbers

**Clusters.** One ionising event may create $k$ pairs, each leaving a trapped hole with probability $p$. For independent events that fall wholly under one gate, the trapped number $T$ per event gives

$$\frac{\operatorname{Var}N}{\langle N\rangle}=\frac{\langle T^2\rangle}{\langle T\rangle}=\frac{p\langle k\rangle+p^2\langle k(k-1)\rangle}{p\langle k\rangle}.$$

A geometric distribution of mean $c$ has $\langle k(k-1)\rangle=2c(c-1)$, and the ratio becomes $1+2p(c-1)$. Rough values $c=3$ and $p=0.05$ give 1.20, hence a spread of 1.61 mV.

**Channel ends.** Let an interface hole at position $x$ along a channel of length $L$ change $\ln G$ in proportion to $g(x)$. A gate change acts like a uniform sheet of such holes, in proportion to $\int g\,dx$, so one hole shifts the threshold by $-sL\,g(x)/\int g\,dx$. The mean shift is unchanged, and the spread is multiplied by $\sqrt{L\int g^2dx}\big/\int g\,dx$. A one-dimensional screening model, with source and drain fixing the end potentials and a decay length of 41 nm, gives a factor of 1.07 for the band bending at the onset of strong inversion; in weak inversion the potential step at the ends is larger and the factor is about 1.09 to 1.10.

**Dopants.** Let $N_a$ be the acceptor density and $W$ the depletion width. An extra acceptor sheet of density $\eta$ at depth $z$, at fixed band bending, obeys $N_aW\,\delta W+\eta z=0$. The added depletion charge is $q(\eta+N_a\delta W)=q\eta(1-z/W)$. Since $\int_0^W(1-z/W)^2dz=W/3$, Poisson dopants give a spread $s\sqrt{N_aWA/3}$. For $N_a=10^{17}\ \text{cm}^{-3}$ and $W=103.8$ nm, the width at the onset of strong inversion, this is 2.73 mV, larger than the hole contribution; together they give 3.10 mV. The dopant value is an estimate: holding the current rather than the band bending fixed raises it by about 7 %, to 2.9 mV, while the smaller $W$ of weak inversion lowers it; at three quarters of the strong-inversion band bending the two together give about 2.75 mV. Measuring each device before and after irradiation removes the dopant part to first order. Products of dopant and hole potentials in the second-order conductance term do not cancel, and they add to the spread of the difference. In the 10 nm network with random dopants they contribute roughly 0.5 mV, so that the part not explained by the hole count grows from about 0.25 to about 0.6 mV; added in quadrature, this would raise 1.467 mV to about 1.6 mV.

**Dose.** A 1 % standard deviation of the mean hole density between devices contributes 0.46 mV, which adds in quadrature to the Poisson spread. This term grows as $n$, the Poisson term as $\sqrt n$; here they become equal at a variation of 3.16 %.

## Beside a real irradiated transistor

The example resembles a silicon transistor with a 10 nm thermal gate oxide after gamma irradiation. With a rough 17 eV per pair and 5 % of the holes surviving and trapped, $10^{11}\ \text{cm}^{-2}$ corresponds to about 250 krad; the 5 % is uncertain and depends on oxide and bias. Averaged over the gate area, the holes change the oxide field by 0.046 MV/cm, far below a rough breakdown field of 10 MV/cm; within about a nanometre of a single hole the field is much larger. Gate depletion at a doping of $10^{20}\ \text{cm}^{-3}$ would raise the shift by 0.35 %. The weakest assumption for a real device is that the holes sit at the interface: with the rough inputs above, the tunnelling front lies at 1.4 nm after a microsecond and at 2.6 nm after one second, so in that model $\delta$ is not small at laboratory times and 1.467 mV is the limiting value for 1000 holes at zero depth. If all remaining holes formed a sheet at the one-day tunnelling front, the spread would be 0.95 mV at fixed hole number or 1.18 mV at fixed mean shift; holes lying deeper than the front would lower both values. Tunnelling to the gate is neglected in this estimate. Interface traps created by radiation are not included and can add their own shift and spread.

The square-root law for the spread needs no large count, but reading it as a nearly symmetric scatter does. At $\mu=1$, reached in this gate at a density of $10^{8}\ \text{cm}^{-2}$, a fraction $e^{-\mu}\approx0.37$ of devices holds no hole at all, and the full Poisson distribution must be used. The numerical output below gives the inputs and intermediate values.

## Numbers as computed

```
Gate length and width: 1.0 um
Oxide thickness: 10.0 nm
Hole density: 1.00e+11 cm^-2
Temperature: 300 K
Oxide capacitance per area: 3.4531e-03 F/m^2
Gate capacitance: 3.453 fF
Mean hole number: 1000
Standard deviation of hole number: 31.62
Threshold step per hole: 46.40 uV
Mean threshold shift: -46.40 mV
THRESHOLD SPREAD (one sigma): 1.467 mV
Threshold spread in SI: 1.467e-03 V
Relative spread of shift: 3.16 %
Spread of pair difference: 2.075 mV
Image sum, induced fraction at x/t=0.65: 0.65000
Trap filling (rough): 0.10
Spread if trap number were fixed: 1.392 mV
Spread, holes through whole oxide: 0.847 mV
Mean shift, holes through whole oxide: -23.20 mV
Acceptor density: 1.0e+17 cm^-3
Depletion width: 103.8 nm
Body factor 1+C_d/C_ox: 1.289
Simulated devices: 100
Simulation cell: 10.0 nm
Simulated rms surface potential: 21.90 mV
Thermal voltage: 25.85 mV
Simulated mean shift: -46.48 mV
Count formula, same devices, mean: -46.36 mV
Simulated spread: 1.515 mV
Count formula, same devices, spread: 1.518 mV
Residual spread from hole positions: 0.244 mV
Tunnel barrier (rough): 3.1 eV
Tunnel mass / electron mass (rough): 0.42
Tunnel time prefactor (rough): 1e-13 s
Waiting time: 86400 s
Tunnel decay constant kappa: 5.85 nm^-1
Tunnelling front after waiting: 3.53 nm
Spread, same hole number at front: 0.949 mV
Spread, same mean shift, holes at front: 1.180 mV
Mean cluster size (rough): 3.0 pairs
Survival and trapping probability (rough): 0.05
Variance/mean with clusters: 1.20
Spread with clusters: 1.607 mV
Pair energy (rough): 17 eV
Rough dose in SiO2: 248 krad
End decay length: 41.4 nm
Spread factor from source and drain ends: 1.066
Random-dopant spread: 2.73 mV
Dopants and holes in quadrature: 3.10 mV
Spread from 1% dose variation: 0.464 mV
Gate doping (rough): 1e+20 cm^-3
Increase from gate depletion: 0.35 %
Oxide field step due to holes: 0.0464 MV/cm
```
